# Confinement and the ideal Schottky barrier of a thin silicon film: test program

```python
"""
Result under test: in a (100) silicon film of thickness L with hard walls,
edge-contacted by a metal, the ideal (Schottky-Mott) electron barrier exceeds
the bulk one by E1 = hbar^2 pi^2 / (2 m_l L^2), about 16 meV at L = 5 nm.
Symbols: m_l, m_t  longitudinal and transverse masses (electron masses)
         C         hbar^2/(2 m_e) in eV nm^2;  Q2 = e^2/(4 pi eps0) in eV nm
         work_metal, affinity  metal work function, silicon affinity (eV)
Energies are in eV and lengths in nm unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq, minimize_scalar

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
Q2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KB = sc.k / sc.e
L, m_l, m_t = 5.0, 0.92, 0.19
work_metal, affinity = 4.7, 4.05          # rough values
T = 300.0
kT = KB * T


def level(n, mass, thickness):
    return C * (np.pi * n / thickness)**2 / mass


def film_levels(mass, thickness, field=0.0, offset=0.0, count=3, points=1500):
    """Finite-difference levels with zero wave function at both walls."""
    h = thickness / (points + 1)
    z = h * np.arange(1, points + 1) - thickness / 2
    diagonal = 2 * C / (mass * h**2) + field * z + offset
    off = np.full(points - 1, -C / (mass * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


# Barriers from the film Hamiltonian, with the vacuum level as energy zero.
E1 = level(1, m_l, L)
barrier_bulk = work_metal - affinity
edges = [film_levels(m, L, offset=-affinity)[0] for m in (m_l, m_t)]
barrier_numeric = min(edges) + work_metal
assert edges[0] < edges[1]
assert abs(barrier_numeric - barrier_bulk - E1) < 1e-6
assert abs(1e3 * (barrier_numeric - barrier_bulk) - 16) < 0.5
for mass in (m_l, m_t):
    exact = level(np.arange(1, 4), mass, L)
    assert np.allclose(film_levels(mass, L), exact, rtol=1e-4)

# Lattice chain with two minima at +-phi0 and curvature mass m_l.
lattice = 0.5431
layer = lattice / 4
phi0 = 0.85 * np.pi / 2                    # rough valley position
u = C / (4 * m_l * layer**2 * np.sin(phi0)**2)
v = -4 * u * np.cos(phi0)


def band(phi):
    return 2 * v * np.cos(phi) + 2 * u * np.cos(2 * phi)


phi_grid = np.linspace(0, np.pi, 200001)
phi_min = phi_grid[np.argmin(band(phi_grid))]
bulk_min = band(phi_min)
step = 1e-3
curvature = (band(phi_min + step) - 2 * bulk_min
             + band(phi_min - step)) / step**2
assert abs(2 * C / (curvature * layer**2) - m_l) < 1e-3
splittings = []
for sites in range(33, 39):
    chain = (v * (np.eye(sites, k=1) + np.eye(sites, k=-1))
             + u * (np.eye(sites, k=2) + np.eye(sites, k=-2)))
    pair = eigvalsh(chain)[:2] - bulk_min
    splittings.append(pair[1] - pair[0])
    # Corrections are of second order in layer spacing over thickness.
    assert abs(pair.mean() / level(1, m_l, (sites + 2) * layer) - 1) < 0.03
    if sites == 35:
        chain_mean, chain_length = pair.mean(), (sites + 2) * layer

# Finite oxide walls, with current-conserving matching of the envelope.
wall, m_ox = 3.1, 0.5                      # rough values


def matching(E):
    k = np.sqrt(m_l * E / C)
    kappa = np.sqrt(m_ox * (wall - E) / C)
    return k / m_l * np.sin(k * L / 2) - kappa / m_ox * np.cos(k * L / 2)


E_finite = brentq(matching, 1e-6, E1)
h, pad, inside = 0.01, 200, 500
links = np.full(inside + 2 * pad, m_ox)
links[pad:pad + inside] = m_l
potential = np.full(inside + 2 * pad + 1, wall)
potential[pad + 1:pad + inside] = 0
potential[[pad, pad + inside]] = wall / 2
stiff = C / (links * h**2)
E_grid = eigh_tridiagonal(stiff[:-1] + stiff[1:] + potential[1:-1],
                          -stiff[1:-1], eigvals_only=True,
                          select='i', select_range=(0, 0))[0]
assert abs(E_grid - E_finite) < 2e-5

# Polarization self-energy of an electron in a film between thick oxides.
eps_si, eps_ox = 11.7, 3.9                 # rough values
gamma = (eps_si - eps_ox) / (eps_si + eps_ox)


def self_energy(z):
    n = np.arange(1, 61)
    odd, even = n[::2], n[1::2]
    total = np.sum(2 * gamma**even / (even * L))
    total += np.sum(gamma**odd * (1 / (odd * L - 2 * z)
                                  + 1 / (odd * L + 2 * z)))
    return Q2 / (2 * eps_si) * total


def induced(q, z):
    """Induced potential at the charge, from the interface conditions."""
    w = np.exp(-q * L)
    up, down = np.exp(-q * (L / 2 - z)), np.exp(-q * (L / 2 + z))
    matrix = np.array([[1, w, -1, 0],
                       [eps_si, -eps_si * w, eps_ox, 0],
                       [w, 1, 0, -1],
                       [eps_si * w, -eps_si, 0, -eps_ox]])
    rhs = np.array([-up, eps_si * up, -down, -eps_si * down])
    a, b = np.linalg.solve(matrix, rhs)[:2]
    return a * up + b * down


z_test = 0.2 * L
matched = Q2 / (2 * eps_si) * quad(induced, 0, 12, args=(z_test,))[0]
assert abs(matched - self_energy(z_test)) < 1e-6
polarization = quad(lambda z: 2 / L * np.cos(np.pi * z / L)**2
                    * self_energy(z), -L / 2, L / 2)[0]

# Ballistic edge emission: film current over bulk current, same thickness.
valleys = [(m_t, m_t, m_l), (m_l, m_t, m_t), (m_t, m_l, m_t)]


def current_ratio(temperature):
    t = KB * temperature
    n = np.arange(1, 200)
    film = [np.sqrt(my) * np.exp(-level(n, mz, L) / t).sum()
            for mx, my, mz in valleys]
    bulk = [np.sqrt(my) * L / 2 * np.sqrt(mz * t / (np.pi * C))
            for mx, my, mz in valleys]
    return sum(film) / sum(bulk)


film_flux = bulk_flux = 0.0
for mx, my, mz in valleys:
    points = 90
    kmax = [np.sqrt(30 * kT * m / C) for m in (mx, my, mz)]
    dk = [k / points for k in kmax]
    kx, ky, kz = [d * (np.arange(points) + 0.5) for d in dk]
    X, Y, Z = np.meshgrid(kx, ky, kz, indexing='ij', sparse=True)
    boltz = np.exp(-C * (X**2 / mx + Y**2 / my + Z**2 / mz) / kT)
    # Factors 2 and 4 restore the negative ky and kz half-axes.
    bulk_flux += (4 * L * np.sum(2 * C * X / mx * boltz)
                  * np.prod(dk) / (2 * np.pi)**3)
    Z = (np.pi * np.arange(1, 41) / L)[None, None, :]
    boltz = np.exp(-C * (X**2 / mx + Y**2 / my + Z**2 / mz) / kT)
    film_flux += (2 * np.sum(2 * C * X / mx * boltz)
                  * dk[0] * dk[1] / (2 * np.pi)**2)
ratio = current_ratio(T)
assert abs(film_flux / bulk_flux / ratio - 1) < 1e-3
equivalent = -kT * np.log(ratio)

# Image-force lowering and tunnelling at the contact field.
field_MV = 0.1
field = field_MV * 0.1                     # 1 MV/cm = 0.1 V/nm
image = np.sqrt(Q2 * field / eps_si)
top = minimize_scalar(lambda x: Q2 / (4 * eps_si * x) + field * x,
                      bounds=(0.1, 20), method='bounded')
assert abs(top.fun - image) < 1e-6


def action(depth):
    return 4 / 3 * np.sqrt(m_t / C) * depth**1.5 / field


depth = 0.05
direct = quad(lambda x: 2 * np.sqrt(m_t / C * max(depth - field * x, 0)),
              0, depth / field)[0]
assert abs(direct / action(depth) - 1) < 1e-5
extra = quad(lambda d: np.exp(d / kT - action(d)) / kT,
             0, barrier_bulk, points=[0.02, 0.1], limit=200)[0]
tunnel = kT * np.log(1 + extra)

# Linear interface dipole; neutrality level fixed relative to vacuum.
slope, neutral = 0.2, 4.8                  # rough values
stiffness = (1 - slope) / slope


def pinned(edge_depth):
    return brentq(lambda b: b + edge_depth - work_metal
                  + stiffness * (b + edge_depth - neutral), -2, 3)


pinned_bulk, pinned_film = pinned(affinity), pinned(affinity - E1)
closed = slope * work_metal + (1 - slope) * neutral - affinity
assert abs(pinned_bulk - closed) < 1e-9
assert abs(pinned_film - pinned_bulk - E1) < 1e-9

stark = film_levels(m_l, L, field=field)[0] - film_levels(m_l, L)[0]
assert stark < 0


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("hbar^2/(2 m_e)", C, "eV nm^2", 6)
show("film thickness L", L, "nm", 1)
show("longitudinal mass", m_l, "m_e")
show("transverse mass", m_t, "m_e")
show("metal work function (rough)", work_metal, "eV")
show("silicon affinity (rough)", affinity, "eV")
show("ideal bulk barrier", barrier_bulk, "eV", 4)
show("ideal film barrier", barrier_bulk + E1, "eV", 4)
show("barrier rise, formula", 1e3 * E1, "meV", 3)
show("barrier rise, diagonalization",
     1e3 * (barrier_numeric - barrier_bulk), "meV", 3)
show("second subband, m_l", 1e3 * level(2, m_l, L), "meV")
show("lowest subband, m_t", 1e3 * level(1, m_t, L), "meV")
for size in (3.0, 10.0):
    show(f"rise at L = {size:.0f} nm", 1e3 * level(1, m_l, size), "meV")
show("atomic layer spacing", layer, "nm", 4)
show("rise, one layer thinner", 1e3 * level(1, m_l, L - layer), "meV")
show("rise, one layer thicker", 1e3 * level(1, m_l, L + layer), "meV")
show("chain effective thickness", chain_length, "nm", 3)
show("chain doublet mean", 1e3 * chain_mean, "meV")
show("hard-wall value there", 1e3 * level(1, m_l, chain_length), "meV")
show("largest chain splitting, 33-38 sites", 1e3 * max(splittings), "meV")
show("oxide wall height (rough)", wall, "eV", 1)
show("oxide mass (rough)", m_ox, "m_e", 1)
show("rise with finite walls", 1e3 * E_finite, "meV")
show("silicon permittivity (rough)", eps_si, "(relative)", 1)
show("oxide permittivity (rough)", eps_ox, "(relative)", 1)
show("polarization self-energy", 1e3 * polarization, "meV")
show("temperature", T, "K", 0)
show("thermal energy kT", 1e3 * kT, "meV")
show("film/bulk current ratio", ratio, "(none)", 4)
show("current-equivalent barrier rise", 1e3 * equivalent, "meV")
show("field, normal or at contact", field_MV, "MV/cm", 1)
show("normal-field shift from midplane", 1e3 * stark, "meV")
show("image-force lowering, bulk-like", 1e3 * image, "meV")
show("tunnelling-equivalent lowering", 1e3 * tunnel, "meV")
show("pinning slope S (rough)", slope, "(none)", 1)
show("neutrality level below vacuum (rough)", neutral, "eV", 1)
show("pinned bulk barrier", pinned_bulk, "eV", 4)
show("pinned film barrier", pinned_film, "eV", 4)
print(f"Boltzmann factor at film barrier: "
      f"{np.exp(-(barrier_bulk + E1) / kT):.2e} (none)")
print("no test failed")
```

Output:

```
hbar^2/(2 m_e): 0.038100 eV nm^2
film thickness L: 5.0 nm
longitudinal mass: 0.92 m_e
transverse mass: 0.19 m_e
metal work function (rough): 4.70 eV
silicon affinity (rough): 4.05 eV
ideal bulk barrier: 0.6500 eV
ideal film barrier: 0.6663 eV
barrier rise, formula: 16.349 meV
barrier rise, diagonalization: 16.349 meV
second subband, m_l: 65.40 meV
lowest subband, m_t: 79.16 meV
rise at L = 3 nm: 45.41 meV
rise at L = 10 nm: 4.09 meV
atomic layer spacing: 0.1358 nm
rise, one layer thinner: 17.27 meV
rise, one layer thicker: 15.50 meV
chain effective thickness: 5.024 nm
chain doublet mean: 16.17 meV
hard-wall value there: 16.20 meV
largest chain splitting, 33-38 sites: 1.53 meV
oxide wall height (rough): 3.1 eV
oxide mass (rough): 0.5 m_e
rise with finite walls: 15.29 meV
silicon permittivity (rough): 11.7 (relative)
oxide permittivity (rough): 3.9 (relative)
polarization self-energy: 19.77 meV
temperature: 300 K
thermal energy kT: 25.85 meV
film/bulk current ratio: 0.2794 (none)
current-equivalent barrier rise: 32.97 meV
field, normal or at contact: 0.1 MV/cm
normal-field shift from midplane: -1.63 meV
image-force lowering, bulk-like: 35.08 meV
tunnelling-equivalent lowering: 24.73 meV
pinning slope S (rough): 0.2 (none)
neutrality level below vacuum (rough): 4.8 eV
pinned bulk barrier: 0.7300 eV
pinned film barrier: 0.7463 eV
Boltzmann factor at film barrier: 6.39e-12 (none)
no test failed
```
